# Telling band crossings from narrow anticrossings by symmetry, overlaps and gap bounds

Three energies are computed at 43 equally spaced points along a line in a Brillouin zone, and the points must be joined into bands. Joining them by energy order says that levels 1, 2, 3 at the start become levels 1, 2, 3 at the end. Joining them by slope, or by the overlap of eigenvectors, says that they become 3, 1, 2. The correct answer for the model below is 1, 3, 2. Energy order has turned a true crossing into an anticrossing; the other two rules have turned an anticrossing into a crossing.

A rule that gets both right must use what distinguishes the two events, and must recognize when the grid is too coarse to decide.

## A model in which both events occur

Take a square lattice of constant \(a\), with orthonormal real orbitals \(s\), \(d_1=d_{x^2-y^2}\) and \(d_2=d_{xy}\) on each site. Energies are in hartree and wave vectors are written as \(k_xa,k_ya\). The diagonal elements are

\[
E_i=\varepsilon_i+2t_i(\cos k_xa+\cos k_ya),
\]

with \(\varepsilon=(0,-0.10,-0.05)\) and \(t=(-0.05,0.005,-0.005)\) for \((s,d_1,d_2)\). The couplings are

\[
V_{s1}=2t'(\cos k_xa-\cos k_ya),\qquad
V_{s2}=-4t'\sin k_xa\,\sin k_ya,
\]

with \(t'=0.0002\). The two \(d\) orbitals are not coupled to each other.

On Γ–X, \((k_xa,k_ya)=(\tau,0)\), the mirror \(y\to-y\) leaves every wave vector unchanged. The orbitals \((s,d_1,d_2)\) have mirror signs \((+,+,-)\). On Γ–M, \((\tau,\tau)\), the mirror that exchanges \(x\) and \(y\) does so, and the signs are \((+,-,+)\). In both cases \(0\le\tau\le\pi\).

These signs are the compatibility relations of the Γ representations \(A_1,B_1,B_2\) of \(C_{4v}\). They predict a reversal of roles: \(s\) may mix with \(d_1\) but not \(d_2\) on Γ–X, and with \(d_2\) but not \(d_1\) on Γ–M. The couplings agree, since \(V_{s2}=0\) on the first line and \(V_{s1}=0\) on the second.

## What symmetry decides

Let \(S\) be the unitary matrix of the mirror, with \([S,H(\tau)]=0\) along the line. For states with \(S|m\rangle=s_m|m\rangle\), unitarity gives \(\langle m|S=s_m\langle m|\). Therefore

\[
0=\langle m|SH-HS|n\rangle=(s_m-s_n)\langle m|H|n\rangle .
\]

States of different sign are uncoupled, and \(H\) splits into two independent blocks, called sectors here. The ordered eigenvalues of each block are continuous in \(\tau\). If the difference between an energy of one sector and an energy of the other changes sign between two grid points, it vanishes somewhere between them. This proves a crossing, however coarse the grid. Two crossings of the same pair within one interval would leave no sign change, so a count of crossings needs more care than the connection of the bands.

On Γ–X, with \(c=\cos\tau\), the diagonal energies are

\[
E_s=-0.10-0.10c,\quad E_1=-0.09+0.01c,\quad E_2=-0.06-0.01c .
\]

The odd level \(E_2\) meets a level of the even block when \(\det(H_{\rm even}-E_2)=0\), that is,

\[
(-0.04-0.09c)(-0.03+0.02c)=V_{s1}^2=1.6\times10^{-7}(c-1)^2 .
\]

The right side is tiny, so \(c\approx-4/9\) and \(\tau\approx2.031\). The full calculation gives \(\tau=2.0312\) at energy \(-0.0556\) hartree. The even block's internal coupling shifts the crossing slightly but cannot open it. This is the event that energy sorting misses.

There is a practical trap. If two levels of different sign coincide numerically, a diagonalization routine may return arbitrary mixtures of them, which have no definite sign. Within each such cluster, \(S\) must be diagonalized before labels are read.

## What symmetry leaves open

Two levels of the same sector can be written as

\[
H=e_0+\tfrac12\,\mathbf d\cdot\boldsymbol\sigma ,
\]

where \(\boldsymbol\sigma\) are the Pauli matrices. The eigenvalues are \(e_0\pm|\mathbf d|/2\), so the gap is \(|\mathbf d|\). A degeneracy needs all components of \(\mathbf d\) to vanish: three conditions for a complex matrix, two for a real one. A path supplies one parameter, so levels with equal labels generically repel. An accidental zero, or one enforced by a symmetry that was not used for labelling, remains possible.

While the gap stays open, continuous levels cannot exchange order. The connection within a sector is then simply its energy order. Energy sorting is wrong when applied to all levels together, but right within a sector whose gap is open.

## Why overlaps can join the wrong bands

An apparently safer rule follows the eigenvectors. From one grid point to the next, form the weights

\[
P_{mn}=|\langle u_m(\tau_i)|u_n(\tau_{i+1})\rangle|^2
\]

and choose the permutation \(\pi\) that maximizes \(\sum_mP_{m\pi(m)}\). All orbitals sit on one site, so \(S\) does not depend on \(k\). The argument used for \(H\) then gives \((s_m-s_n)\langle u_m|u_n\rangle=0\) even between different grid points. Overlaps therefore never join different labels here. If \(S\) depends on \(k\), its eigenvalues must be followed continuously, and these overlaps vanish only in the limit of small steps.

The difficulty lies within a sector. For the two-level form, the projector on the lower state is \(\frac12(1-\hat{\mathbf d}\cdot\boldsymbol\sigma)\). Since \({\rm Tr}\,\sigma_i=0\) and \({\rm Tr}\,\sigma_i\sigma_j=2\delta_{ij}\), the weight between the lower states at points \(a\) and \(b\) is

\[
P_{--}=\tfrac14{\rm Tr}\big[(1-\hat{\mathbf d}_a\cdot\boldsymbol\sigma)(1-\hat{\mathbf d}_b\cdot\boldsymbol\sigma)\big]
=\tfrac14(2+2\,\hat{\mathbf d}_a\cdot\hat{\mathbf d}_b)=\tfrac12(1+\cos\varphi),
\]

where \(\varphi\) is the angle between the two vectors. The upper–upper weight is the same. Keeping the energy order scores \(1+\cos\varphi\), and exchanging the levels scores \(1-\cos\varphi\). The assignment keeps the order exactly when \(\mathbf d_a\cdot\mathbf d_b>0\).

Near an anticrossing, let the uncoupled energies differ by \(\delta v\,x\), where \(x\) is the distance from their intersection, and let the coupling \(V\) be constant. Then \(\mathbf d=(\Delta,0,\delta v\,x)\) with minimum gap \(\Delta=2|V|\). For a step \(h\) from \(x=-p\) to \(x=h-p\),

\[
\mathbf d_a\cdot\mathbf d_b=\Delta^2-\delta v^2\,p(h-p).
\]

The product \(p(h-p)\) is largest, \(h^2/4\), for a centred step. A centred step therefore keeps the order if

\[
h<h_c=\frac{2\Delta}{\delta v},
\]

and every other placement is then safe too. A longer centred step joins states of similar orbital character across the gap, and reports a crossing that does not exist.

On Γ–X the numbers follow by hand. The even block has

\[
E_s-E_1=-0.01-0.11c,\qquad 2V_{s1}=0.0008(c-1).
\]

These two components describe a straight line \(\mathbf p+\mathbf q c\) in a plane, with \(\mathbf p=(-0.01,-0.0008)\) and \(\mathbf q=(-0.11,0.0008)\). The minimum gap is the distance of this line from the origin:

\[
\Delta=\frac{|p_1q_2-p_2q_1|}{|\mathbf q|}
=\frac{|-0.000008-0.000088|}{0.1100}=0.000873\ \text{hartree},
\]

or 23.7 meV. It lies near \(c=-1/11\), at \(\tau=1.662\). The slope difference there is \(\delta v=0.11\sin\tau=0.1095\) hartree, so

\[
h_c=\frac{2\times0.000873}{0.1095}=0.0159 .
\]

The coarse step is \(\pi/42=0.0748\), nearly five times longer. Because that step need not be centred, its placement should be checked. The interval starts at \(22\pi/42=1.6456\), so \(p=0.016\), \(h-p=0.059\) and \(p(h-p)\approx9\times10^{-4}\). This exceeds \((\Delta/\delta v)^2\approx6\times10^{-5}\), and the overlap rule indeed jumps the gap.

What it follows is orbital character. The \(s\) weight of the lower even level falls from 1.000 at Γ to 0.00006 at X: one continuous level, two different orbitals. Following character can be useful, but it answers a different question from the connection of levels.

## Why slopes are no better

Slope matching extrapolates each band by \(2E_i-E_{i-1}\) and assigns the predictions to the new energies by least squared error. For predictions \(p_1<p_2\) and energies \(e_1<e_2\), the cost of exchanging minus the cost of keeping the order is

\[
(p_1-e_2)^2+(p_2-e_1)^2-(p_1-e_1)^2-(p_2-e_2)^2
=2(p_2-p_1)(e_2-e_1)>0 .
\]

The rule therefore reports a crossing whenever the extrapolated lines have crossed.

Just before the Γ–X anticrossing, the even gap is 0.0100 hartree at \(\tau=21\pi/42\) and 0.0020 at \(\tau=22\pi/42\), from the two components above. Extrapolation gives \(2\times0.0020-0.0100=-0.0060\). The predicted order is reversed, although the real gap never closes.

That error disappears on a fine enough grid. The next one does not. Consider \(p_x\) and \(p_y\) orbitals on the same lattice, along the line through Γ with \(k_y=0\):

\[
E_x=2t_\sigma\cos\tau-2t_\pi,\qquad
E_y=2t_\sigma-2t_\pi\cos\tau,
\]

with \(t_\sigma=0.05\) and \(t_\pi=0.02\) hartree. The mirror \(y\to-y\) gives them opposite signs and forbids coupling on the line. At Γ the fourfold rotation exchanges the orbitals, so their energies must be equal. For small \(\tau\), measured from that common energy,

\[
E_x\approx-t_\sigma\tau^2,\qquad E_y\approx+t_\pi\tau^2 .
\]

The bands touch, and \(E_y\) lies above \(E_x\) on both sides. Suppose the grid straddles Γ, with points at \(-3h/2,-h/2,h/2\). Extrapolating \(\tau^2\) from the first two gives

\[
2\cdot\frac{h^2}{4}-\frac{9h^2}{4}=-\frac{7h^2}{4},
\]

whereas the true value is \(+h^2/4\). The predicted energies are \(+\frac74t_\sigma h^2\) for \(p_x\) and \(-\frac74t_\pi h^2\) for \(p_y\): the wrong order. Every term scales as \(h^2\), so refinement leaves the decision unchanged. The ratio of exchange cost to correct cost is

\[
\frac{(7t_\sigma-t_\pi)^2+(7t_\pi-t_\sigma)^2}{64(t_\sigma^2+t_\pi^2)}
=\frac{0.1089+0.0081}{0.1856}=0.630 .
\]

The computed ratio is 0.628 at \(h=0.2\) and 0.630 at both 0.02 and 0.002. Slope matching exchanges the bands each time; overlaps do not.

## Making the assignment accountable

With more than two levels, taking the largest weight in each row separately may not even give a permutation. For the weights

\[
P=\begin{pmatrix}0.40&0.27&0.33\\0.60&0.18&0.22\\0&0.55&0.45\end{pmatrix},
\]

the rows choose columns 1, 1, 2, so two levels claim the same successor. Optimal assignment gives 3, 1, 2, with total \(0.33+0.60+0.55=1.48\).

This is the best permutation, but not necessarily a trustworthy one: the first level retains a weight of only 0.33. A useful threshold is one half. Each row of \(P\) sums to one because the eigenvectors form a complete orthonormal set. If every chosen weight exceeds \(1/2\), every other entry in its row is below \(1/2\). Any different permutation replaces at least one chosen entry by a smaller one and improves none, so the optimum is unique. If only some bands are retained, row sums are at most one and the argument still holds.

Even large weights do not show what happened between the grid points. Extend Γ–X beyond X and take one step from \(\tau=1.2\) to \(5.0\). The path passes through two anticrossings, the second undoing the exchange of character made by the first. The lower even states at the two ends have overlap weight 0.999997. The overlap test accepts the step and misses both events.

## A bound that sees inside the interval

The missing information is how fast a gap can change. Let \(K=H(b)-H(a)\), with extreme eigenvalues \(\lambda_{\min}\) and \(\lambda_{\max}\). The min–max principle for ordered eigenvalues gives

\[
E_n(a)+\lambda_{\min}\le E_n(b)\le E_n(a)+\lambda_{\max}.
\]

Subtracting such inequalities for neighbouring levels shows that their gap changes by at most \(\lambda_{\max}-\lambda_{\min}\).

Now let \(W\) bound the difference between the largest and smallest eigenvalues of \(dH/d\tau\) everywhere on the path. Since \(K=\int_a^b(dH/d\tau)\,d\tau\), every expectation value of \(K\) lies between the integrals of the smallest and largest eigenvalues of the derivative. Hence \(\lambda_{\max}-\lambda_{\min}\le W|b-a|\). The same holds within a sector, because restricting a matrix to an invariant subspace cannot widen its spectrum.

For an interval of length \(h=b-a\) with end gaps \(g_a,g_b\), any interior gap obeys

\[
g(\tau)\ge g_a-W(\tau-a),\qquad g(\tau)\ge g_b-W(b-\tau).
\]

Adding the two gives \(2g(\tau)\ge g_a+g_b-Wh\). Therefore

\[
g_a+g_b>Wh
\]

proves that the gap stays open throughout the interval. For the long step above, the left side is 0.091 hartree and the right side 0.763, so the step is refused.

A safe \(W\) follows from the matrix elements. The eigenvalues of a Hermitian matrix are bounded in magnitude by its largest absolute row sum, and their spread by twice that. On Γ–X the \(s\) row gives

\[
W=2(2|t_s|+2t')=2(0.1000+0.0004)=0.2008\ \text{hartree}.
\]

On Γ–M the value used is \(2(4|t_s|+4t'+8t')=2(0.2000+0.0008+0.0016)=0.4048\) hartree, where the two coupling terms are generous entrywise bounds (the first coupling vanishes on this line). Neither value is sharp. The diagonal derivatives are \((0.10,-0.01,0.01)\sin\tau\) on Γ–X and twice that on Γ–M, so the true spreads are about 0.11 and 0.22 hartree; nearly all the excess comes from doubling the row sum. A loose \(W\) costs extra points, not correctness.

## The resulting scheme

1. At each grid point, diagonalize \(H\), resolve degenerate clusters with \(S\), and sort the levels by energy within each sector.
2. For each interval and sector, find the optimal overlap assignment.
3. Accept the interval if the assignment keeps the sector order, all chosen weights exceed \(1/2\), and every neighbouring pair satisfies \(g_a+g_b>Wh\). Otherwise halve the interval and repeat.
4. If a chosen minimum length is reached, report the interval as unresolved.
5. Join levels by energy order within each sector, and locate crossings from sign changes between sectors.

The gap bound alone proves the connection. The overlap conditions ensure that the eigenvectors are also resolved, which matters if they are used to follow character. If no \(W\) is available, the overlap conditions remain a useful indicator, but they do not prove that the gap stays open. In the long step above the accepted order happens to be correct, yet with \(V_{s1}=0\) the lower even state is pure \(s\) at both ends, the weight is exactly one, and the step would be accepted although the gap closes twice inside it.

Step 4 is needed because finite sampling cannot distinguish a zero gap from an arbitrarily small one. Setting \(V_{s1}=0\) on Γ–X makes \(s\) and \(d_1\) cross despite their equal mirror signs. The scheme narrows the event to one interval of length \(5.7\times10^{-7}\) and reports it as unresolved. A further label would settle the matter: without the coupling, orbital character is itself conserved on this line. Similarly, if symmetry enforces a degeneracy inside a sector, a finer set of labels is needed before the gap test can succeed.

## Both lines together

In the table, each map lists the final positions of starting levels 1, 2, 3. The coarse grid has 42 intervals.

| | Γ–X | Γ–M |
|---|---|---|
| energy sorting, coarse | 1,2,3 | 1,2,3 |
| slope or overlap, coarse | 3,1,2 | 3,1,2 |
| labelled scheme | 1,3,2 | 2,1,3 |
| crossing at \(\tau\) | 2.031 | 1.099 |
| anticrossing at \(\tau\) | 1.662 | 1.289 |
| minimum gap (hartree) | 0.00087 | 0.00148 |
| critical centred step \(h_c\) | 0.0159 | 0.0171 |

The naive rules give the same pair of answers on both lines, while the correct answers differ. The energies of the uncoupled orbitals cross in both cases; the mirror signs decide which intersection survives. On Γ–X, \(s\) crosses \(d_2\) and anticrosses \(d_1\). On Γ–M the roles are reversed, as the compatibility relations require.

The scheme starts from the same 42 intervals and finishes with 47 on Γ–X and 50 on Γ–M. Refinement is confined to where it is needed: the smallest steps are 0.00935 and 0.00467. As an independent comparison, overlap tracking with 2000 uniform intervals has a step of 0.0016, well below both values of \(h_c\), and gives the same connections. Slope matching also succeeds on that dense grid for these two lines. Energy sorting still fails, because no refinement can supply the symmetry labels it ignores. The numerical check also confirms the crossing positions from polynomial roots and the critical steps from direct assignments.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
onsite s, d(x2-y2), d(xy) [hartree]: 0.0 -0.1 -0.05
hopping s, d(x2-y2), d(xy) [hartree]: -0.05 0.005 -0.005
couplings s-d(x2-y2), s-d(xy) [hartree]: 0.0002, 0.0002
coarse step in ka [1]: 0.074800 (42 intervals)
dense step in ka [1]: 0.001571 (2000 intervals)
Gamma-X: mirror signs s,d(x2-y2),d(xy): 1 1 -1
  start energies [hartree]: -0.200000 -0.080000 -0.070000
  end energies [hartree]: -0.100006 -0.050000 0.000006
  certified map, start levels 1,2,3 -> 1,3,2
  coarse sorting / slope / overlap -> 1,2,3 / 3,1,2 / 3,1,2
  dense sorting / slope / overlap -> 1,2,3 / 1,3,2 / 1,3,2
  exact crossing at ka [1]: 2.03124386
  crossing energy [hartree]: -0.05555651
  anticrossing at ka [1]: 1.661773
  minimum gap: 0.00087270 hartree = 23.7475 meV
  gap estimate 2|V| [hartree]: 0.00087273
  diabatic slope difference [hartree]: 0.109545
  critical step formula / computed [1]: 0.015933 / 0.015933
  derivative-spread bound W [hartree]: 0.200800
  accepted intervals, smallest step [1]: 47, 0.009350
  s weight of lower even level, start / end [1]: 1.000000 / 0.000064
Gamma-M: mirror signs s,d(x2-y2),d(xy): 1 -1 1
  start energies [hartree]: -0.200000 -0.080000 -0.070000
  end energies [hartree]: -0.120000 -0.030000 0.200000
  certified map, start levels 1,2,3 -> 2,1,3
  coarse sorting / slope / overlap -> 1,2,3 / 3,1,2 / 3,1,2
  dense sorting / slope / overlap -> 1,2,3 / 2,1,3 / 2,1,3
  exact crossing at ka [1]: 1.09899910
  crossing energy [hartree]: -0.09091024
  anticrossing at ka [1]: 1.289274
  minimum gap: 0.00147653 hartree = 40.1783 meV
  gap estimate 2|V| [hartree]: 0.00147654
  diabatic slope difference [hartree]: 0.172916
  critical step formula / computed [1]: 0.017078 / 0.017077
  derivative-spread bound W [hartree]: 0.404800
  accepted intervals, smallest step [1]: 50, 0.004675
  s weight of lower even level, start / end [1]: 1.000000 / 0.000000
zero coupling: unresolved intervals, largest width [1]: 1, 5.707e-07
long step ka=1.2 to 5.0: hidden anticrossings 2, lower-level weight 0.999997
  end-gap sum / W h [hartree]: 0.091069 / 0.763040
three-level weights [1]: 0.40 0.27 0.33; 0.60 0.18 0.22; 0.00 0.55 0.45
  row choices / optimal: 1,1,2 / 3,1,2; optimal total 1.48
p-band hoppings sigma, pi [hartree]: 0.05, 0.02
  p touching, step 0.2 [1]: slope 2,1, overlap 1,2, swap/keep cost 0.6280
  p touching, step 0.02 [1]: slope 2,1, overlap 1,2, swap/keep cost 0.6304
  p touching, step 0.002 [1]: slope 2,1, overlap 1,2, swap/keep cost 0.6304
ALL CHECKS PASSED
```
